# Self-energy of a uniformly charged disc and the infinite-sheet limit

A single-layer channel material can be modelled as a charged plane of zero thickness. If the charge on the other side of the circuit is left out of the model, what is the energy per area of that plane? The question is approached here through a disc of finite radius $R$, which is then allowed to grow.

The disc lies in vacuum and carries a uniform charge per area $\sigma$. SI units are used, $\varepsilon_0$ is the vacuum permittivity, and potentials vanish at infinity. The charge is treated as a smooth, fixed distribution, so the energy in question is purely electrostatic: the work needed to assemble the charge from infinite dispersion.

## (a) What is the potential at the rim of a disc of radius $r$?

**Solution.** Place the origin of polar coordinates $(s,\theta)$ at the rim point, with $\theta=0$ pointing towards the disc's centre. A ray at angle $\theta$ crosses the disc along a chord. The chord and the diameter through the origin form a right-angled triangle with hypotenuse $2r$, so the chord has length $2r\cos\theta$, with $-\pi/2<\theta<\pi/2$.

The area element is $s\,ds\,d\theta$, and its factor $s$ cancels the $1/s$ of Coulomb's law:

$$
\phi_{\rm rim}(r)=\frac{\sigma}{4\pi\varepsilon_0}\int_{-\pi/2}^{\pi/2}d\theta\int_0^{2r\cos\theta}\frac{s\,ds}{s}
=\frac{\sigma}{4\pi\varepsilon_0}\int_{-\pi/2}^{\pi/2}2r\cos\theta\,d\theta .
$$

The integral of $\cos\theta$ over this range is 2, hence

$$
\phi_{\rm rim}(r)=\frac{\sigma r}{\pi\varepsilon_0}.
$$

The same cancellation shows that smeared surface charge has a finite potential at its own position. At the centre of a disc of radius $R$,

$$
\phi(0)=\frac{1}{4\pi\varepsilon_0}\int_0^R\frac{\sigma\,2\pi r\,dr}{r}=\frac{\sigma R}{2\varepsilon_0}.
$$

Both potentials grow in proportion to the radius. Distant charge matters: each ring of width $dr$ contributes equally to the potential at the centre, because its charge grows as $r$ while its influence falls as $1/r$.

## (b) What is the self-energy, and how does the energy per area depend on $R$?

**Solution.** The electrostatic energy counts each pair of charge elements once:

$$
U=\frac12\iint\frac{\sigma\,dA\;\sigma\,dA'}{4\pi\varepsilon_0|\mathbf r-\mathbf r'|}.
$$

The factor $\tfrac12$ is there because the double integral visits each pair twice. It can be removed by keeping only those pairs in which $\mathbf r'$ is nearer to the centre than $\mathbf r$. For a given $\mathbf r$, the integral over $\mathbf r'$ then covers a disc of radius $r$, and $\mathbf r$ lies on its rim. The inner integral is therefore the potential found in (a):

$$
U=\int_0^R\phi_{\rm rim}(r)\,\sigma\,2\pi r\,dr
=\int_0^R\frac{\sigma r}{\pi\varepsilon_0}\,2\pi\sigma r\,dr
=\frac{2\sigma^2}{\varepsilon_0}\int_0^R r^2dr .
$$

This is the work of building the disc outwards, ring by ring. The result is

$$
U=\frac{2\sigma^2R^3}{3\varepsilon_0},\qquad
u=\frac{U}{\pi R^2}=\frac{2\sigma^2R}{3\pi\varepsilon_0}.
$$

At fixed $\sigma$, doubling the radius doubles the energy per area. As $R\to\infty$, $u$ exceeds every bound, so the growing disc does not define a finite areal energy for the infinite sheet.

It matters what is held fixed. With the total charge $Q=\pi R^2\sigma$ fixed instead, substituting $\sigma=Q/(\pi R^2)$ gives $U=2Q^2/(3\pi^2\varepsilon_0R)$, which falls as the disc grows. Spreading a given charge lowers its energy; extending a sheet of given density adds charge, and the energy rises.

A numerical sum over rings, which does not use the rim argument, gives $\phi_{\rm rim}=0.318310\,\sigma R/\varepsilon_0$ and $U=0.666667\,\sigma^2R^3/\varepsilon_0$, in agreement with $1/\pi$ and $2/3$.

## (c) Recover $U$ by sorting pairs of points according to their separation

**Solution.** Fix a separation vector of length $s$. Both ends lie in the disc if the first end lies in the overlap of the disc with a copy displaced by $s$. Call this overlap area $A_{\rm ov}(s)$. Summing over separation vectors, with area element $2\pi s\,ds$, gives

$$
U=\frac{\sigma^2}{8\pi\varepsilon_0}\int_0^{2R}\frac{A_{\rm ov}(s)}{s}\,2\pi s\,ds
=\frac{\sigma^2}{4\varepsilon_0}\int_0^{2R}A_{\rm ov}(s)\,ds .
$$

The overlap consists of two equal circular segments. Each has half-angle $\alpha$ with $\cos\alpha=s/(2R)$, and its area is a sector $R^2\alpha$ minus a triangle $R^2\sin\alpha\cos\alpha$. Thus $A_{\rm ov}=2R^2(\alpha-\sin\alpha\cos\alpha)$. With $s=2R\cos\alpha$ and $ds=-2R\sin\alpha\,d\alpha$,

$$
\int_0^{2R}A_{\rm ov}\,ds=4R^3\int_0^{\pi/2}\left(\alpha\sin\alpha-\sin^2\alpha\cos\alpha\right)d\alpha .
$$

The first term integrates to $[\sin\alpha-\alpha\cos\alpha]_0^{\pi/2}=1$ and the second to $[\tfrac13\sin^3\alpha]_0^{\pi/2}=\tfrac13$. The total is $4R^3\cdot\tfrac23=8R^3/3$, and $U=2\sigma^2R^3/(3\varepsilon_0)$ as before.

## (d) Where is the energy stored?

**Solution.** By symmetry and Gauss's law, an infinite sheet has the field $E=\sigma/(2\varepsilon_0)$ on each side, pointing away from positive charge and independent of distance. The energy density is $\tfrac12\varepsilon_0E^2=\sigma^2/(8\varepsilon_0)$. Within a height $h$ on both sides, the energy per area is

$$
u_h=2h\,\frac{\sigma^2}{8\varepsilon_0}=\frac{\sigma^2h}{4\varepsilon_0},
$$

which has no limit as $h\to\infty$. The field of the sheet is finite everywhere, but it fills an unlimited volume above each unit of area.

A finite disc cuts this off. On its axis, the component along $z$ of the field from all rings is

$$
E_z=\frac{\sigma}{2\varepsilon_0}\int_0^R\frac{z\,r\,dr}{(r^2+z^2)^{3/2}}
=\frac{\sigma}{2\varepsilon_0}\left(1-\frac{z}{\sqrt{z^2+R^2}}\right),
$$

so the sheet field survives for $z\ll R$ and fades once $z$ is comparable with $R$. Setting $u_h=u$ defines an equivalent height:

$$
\frac{\sigma^2h}{4\varepsilon_0}=\frac{2\sigma^2R}{3\pi\varepsilon_0}
\quad\Rightarrow\quad h=\frac{8R}{3\pi}\approx0.85R .
$$

The linear growth of $u$ is the growth of this equivalent height. It is a measure and not a boundary: the disc's field weakens gradually, and part of the energy lies further out.

## (e) Could a better arrangement of the charge remove the divergence?

**Solution.** Consider the density

$$
\sigma_c(r)=\frac{Q}{2\pi R\sqrt{R^2-r^2}} .
$$

Its total charge is $\frac{Q}{R}\int_0^R r\,dr/\sqrt{R^2-r^2}=Q$. To find its potential at a point inside the disc, use polar coordinates about that point. The factor $1/s$ cancels again, and opposite rays join into complete chords, whose directions cover an angle $\pi$. Let a chord have half-length $c$, and let $t$ be the position along it measured from its midpoint. Then $R^2-r^2=c^2-t^2$, and

$$
\phi_c=\frac{1}{4\pi\varepsilon_0}\,\frac{Q}{2\pi R}\int_0^\pi d\theta\int_{-c}^{c}\frac{dt}{\sqrt{c^2-t^2}}
=\frac{1}{4\pi\varepsilon_0}\,\frac{Q}{2\pi R}\,\pi\cdot\pi=\frac{Q}{8\varepsilon_0R}.
$$

The inner integral equals $\pi$ for every chord, so the potential is constant. This is the charge distribution of a conducting disc, and its energy is $U_c=\tfrac12Q\phi_c=Q^2/(16\varepsilon_0R)$.

Now take any other density confined to the same disc, with the same total charge and finite energy. Write it as $\sigma_c+\delta$, where $\int\delta\,dA=0$ and $\delta$ vanishes outside the disc, so that $\phi_c$ is constant wherever $\delta$ is not zero. The energy is quadratic in the density, so

$$
U=U_c+\int\delta\,\phi_c\,dA+U[\delta]=U_c+\phi_c\int\delta\,dA+U[\delta]=U_c+U[\delta].
$$

The last term is the energy of the field of $\delta$ alone, $\tfrac12\varepsilon_0\int E_\delta^2\,dV\ge0$. Hence $U\ge U_c$. With the mean density $\bar\sigma=Q/(\pi R^2)$,

$$
\frac{U}{\pi R^2}\ge\frac{\pi\bar\sigma^2R}{16\varepsilon_0}.
$$

The lower bound is itself linear in $R$. Rearrangement within the disc can change the coefficient but cannot stop the growth. For the uniform disc, $U_c/U=(\pi^2/16)/(2/3)=0.925$, so the uniform arrangement lies close to the lowest possible energy.

## (f) What happens when an equal and opposite disc is placed at distance $d$?

**Solution.** Let the second disc be parallel, coaxial and of density $-\sigma$. The energy is the sum of two self-energies minus an attraction $W$. Sorting pairs by their in-plane separation $s$, as in (c), but with actual distance $\sqrt{s^2+d^2}$,

$$
W=\frac{\sigma^2}{4\pi\varepsilon_0}\int_0^{2R}\frac{A_{\rm ov}(s)}{\sqrt{s^2+d^2}}\,2\pi s\,ds .
$$

There is no factor $\tfrac12$, since the two ends belong to different discs. From (c), $2U=\frac{\sigma^2}{2\varepsilon_0}\int A_{\rm ov}\,ds$. Dividing $2U-W$ by $A=\pi R^2$,

$$
u_{\rm pair}=\frac{\sigma^2}{2\varepsilon_0}\int_0^{2R}\frac{A_{\rm ov}(s)}{A}\left(1-\frac{s}{\sqrt{s^2+d^2}}\right)ds .
$$

The bracket is positive and falls as $d^2/(2s^2)$ at large $s$, so distant pairs no longer accumulate. Because $A_{\rm ov}\le A$, the integral is at most

$$
\int_0^\infty\left(1-\frac{s}{\sqrt{s^2+d^2}}\right)ds=\left[s-\sqrt{s^2+d^2}\right]_0^\infty=d .
$$

As $R\to\infty$ with $d$ fixed, $A_{\rm ov}/A\to1$ at each fixed $s$, while the integrand stays below the integrable bracket. The limit is therefore reached:

$$
u_{\rm pair}\to\frac{\sigma^2d}{2\varepsilon_0}.
$$

This is the parallel-plate result: field $\sigma/\varepsilon_0$ between the plates and none outside. The length that multiplies $\sigma^2$ is now the gap and not the size of the sheet.

## (g) Why does a periodic calculation return a finite number for a charged sheet?

**Solution.** In a periodic cell, Poisson's equation for the Fourier component of wavevector $G$ reads $\varepsilon_0G^2\phi_G=\rho_G$. It has no solution at $G=0$ if the cell has net charge. Dropping that component amounts to adding a uniform background that makes the cell neutral.

For a laterally infinite thin sheet at $z=0$ in a cell of height $L$, the background density is $-\sigma/L$. Gauss's law gives $dE/dz=-\sigma/(\varepsilon_0L)$ away from the sheet and a jump $\sigma/\varepsilon_0$ across it. A periodic potential requires zero average field, so $E$ is odd in $z$ and starts at $\sigma/(2\varepsilon_0)$ just above the sheet:

$$
E(z)=\frac{\sigma}{2\varepsilon_0}\left(1-\frac{2z}{L}\right),\qquad 0<z<\frac L2 .
$$

The two halves of the cell store equal energy. With $x=2z/L$,

$$
u_{\rm cell}=2\cdot\frac{\varepsilon_0}{2}\,\frac{\sigma^2}{4\varepsilon_0^2}\,\frac L2\int_0^1(1-x)^2dx
=\frac{\sigma^2L}{8\varepsilon_0}\cdot\frac13=\frac{\sigma^2L}{24\varepsilon_0}.
$$

The number is finite, but it belongs to the sheet together with its background. Adding vacuum at fixed $\sigma$ does not converge it: the energy grows linearly with $L$, and the divergence of (b) returns with the cell height in place of the radius.

## (h) How large are these energies for a monolayer WSe$_2$ flake?

Take a hole density $n=10^{12}\ \mathrm{cm^{-2}}$, a rough typical value for a channel, and a flake of radius 100 nm in vacuum. Find the energy per hole, compare it with the compensated cases, and judge the neglected effects.

**Solution.** The sheet charge is $\sigma=en=0.160\ \mathrm{\mu C/cm^2}$. The normal field near the centre is $\sigma/(2\varepsilon_0)=0.905$ MV/cm, or 0.0905 V/nm. Dividing $u$ by $n=\sigma/e$ gives the energy per hole:

$$
\frac un=\frac{4}{3\pi}\,e\,\frac{\sigma}{2\varepsilon_0}\,R
=0.4244\times0.0905\ \mathrm{eV/nm}\times100\ \mathrm{nm}=3.84\ \mathrm{eV}.
$$

The areal energy is 6.15 mJ/m². The flake holds about 314 holes, with a total energy near 1200 eV, and its potential is 9.05 V at the centre and 5.76 V at the rim. At radii of 200 and 400 nm and the same density, the energy per hole is 7.68 and 15.36 eV.

An opposite disc 10 nm away changes this. At $R=100$ nm the energy per hole of the channel is 0.79 eV for the whole pair. At 1000 and 10 000 nm it is 0.887 and 0.902 eV, approaching the limit $0.0905\times10=0.905$ eV from below. In a periodic cell with uniform background, the corresponding energy for a sheet of zero thickness is 15.1 meV for $L=2$ nm and 30.2 meV for $L=4$ nm. In cells this short the thickness matters: with the charge spread evenly through $t=0.65$ nm, $u_{\rm cell}=\sigma^2(L-t)^2/(24\varepsilon_0L)$, which gives 6.9 and 21.1 meV. These small values reflect the nearness of the background and say nothing about an isolated flake.

**Neglected effects at $R=100$ nm.**

- *Rearrangement and in-plane polarization.* Mobile holes move outwards, and the layer polarizes. For linear response, the energy is that of some in-plane charge confined to the flake with the same total, plus a positive cost of polarizing. By (e), both effects together lower the smooth-charge energy by at most 7.5% of the uniform value, or 0.29 eV per hole.
- *Discrete holes.* Explicit pair sums for evenly spread point charges lie 0.28 eV per hole below the smeared result at all three radii. The slope is 0.0384 eV per hole per nm in both cases. Discreteness therefore shifts the line without changing its growth; a less even arrangement would have a different shift. The value 0.28 eV assumes the bare Coulomb law. The in-plane polarizability of the layer weakens the repulsion at distances of a few nanometres; with a rough screening length of 4.5 nm, the shift for a triangular lattice falls to about 0.17 eV.
- *Thickness.* Spreading the smooth charge evenly through 0.65 nm lowers its energy by about 10 meV per hole. This comes from charge elements closer together than about one thickness; for evenly spread point holes, some 10 nm apart, the lowering is only about 0.2 meV, so the 10 meV is not to be added to the shift from discreteness.
- *Motion.* With a rough isotropic mass of 0.45 electron masses and two spin-valley states, the Fermi energy is 5.3 meV, below $k_BT=25.9$ meV at 300 K. The holes are not degenerate, and treated as an ideal gas they have a mean kinetic energy of about 27 meV. This estimate leaves out their mutual repulsion, which is strong: in vacuum the Coulomb energy $e^2\sqrt{\pi n}/(4\pi\varepsilon_0)$ is about 0.26 eV, ten times $k_BT$. The repulsion strongly affects how the holes are arranged, but in classical statistics it leaves their mean kinetic energy at $k_BT$. Only quantum corrections change that value, and for the repelling holes the leading one gives about 29 meV.
- *Edge field.* For frozen uniform charge, the in-plane field one layer thickness inside the rim is about 1.5 MV/cm, above a rough breakdown field of 1 MV/cm. The smooth field exceeds 1 MV/cm only within about 3.5 nm of the rim, less than the spacing of the holes, and for evenly spread point holes the largest field acting on a hole is about 0.9 MV/cm. The edge field is thus of the order of the breakdown field, but breakdown is not established. The firmer objection to the uniform profile is that mobile holes respond to the weaker fields further in, and the smooth charge tends towards the density $\sigma_c$ of (e), which at the centre is half the mean. If the charge rearranges but stays on the flake, the 7.5% bound still applies to the smooth-charge energy, though not to the shift from discreteness; if charge leaves, $\bar\sigma$ falls and the example no longer describes the flake.

**Beside a real transistor.** The density is ordinary for a channel, but a net charge of 314 holes without a nearby counter-charge is not. In a transistor, opposite charge sits nearby, largely on the gate and other electrodes, so the isolated flake is not a model of the device. In this model, restoring the counter-charge at 10 nm moves the energy from 3.84 to 0.79 eV per hole at fixed $R$ and $n$. That counter-charge is a frozen disc; a grounded metal plane at the same distance gives 0.72 eV, with the same limit at large $R$. Real gaps are also filled with insulator. If a linear medium of relative permittivity 4, a round value, filled all space, every Coulomb energy would be divided by 4, giving about 0.2 eV. A real layered stack needs its own solution of Poisson's equation. The numerical output lists the main values, though not every estimate quoted here.

## Computed results

```
Hole density: 1.00e+12 cm^-2
Sheet charge: 0.1602 uC/cm2
Reduced self-energy U eps0/(sigma^2 R^3), quadrature: 0.666667
Reduced rim potential, quadrature: 0.318310
Reduced conducting-disc energy: 0.616850
Holes on disc, R = 100 nm: 314.2
Total self-energy, R = 100 nm: 1206.3 eV
Centre potential, R = 100 nm: 9.048 V
Rim potential, R = 100 nm: 5.760 V
Normal field near centre, each side: 0.905 MV/cm
Equivalent field height, R = 100 nm: 84.88 nm
R = 100 nm: areal energy 6.152 mJ/m2, per hole 3.840 eV
R = 200 nm: areal energy 12.304 mJ/m2, per hole 7.680 eV
R = 400 nm: areal energy 24.609 mJ/m2, per hole 15.360 eV
314 point holes, R = 99.97 nm: 3.562 eV per hole, shift from smeared -0.277 eV
1257 point holes, R = 200.03 nm: 7.402 eV per hole, shift from smeared -0.279 eV
5027 point holes, R = 400.02 nm: 15.080 eV per hole, shift from smeared -0.280 eV
Slope, smeared charge: 0.03840 eV per hole per nm
Slope, point charges: 0.03839 eV per hole per nm
Opposite disc at 10 nm, R = 100 nm: 0.7929 eV per hole
Opposite disc at 10 nm, R = 1000 nm: 0.8869 eV per hole
Opposite disc at 10 nm, R = 10000 nm: 0.9023 eV per hole
Opposite sheet, infinite radius: 0.9048 eV per hole
Periodic cell height 2 nm: 15.08 meV per hole
Periodic cell height 4 nm: 30.16 meV per hole
Largest lowering by in-plane rearrangement: 7.47 percent, 0.287 eV per hole
Layer thickness: 0.65 nm
Lowering by thickness: 9.73 meV per hole
Hole mass: 0.45 electron masses
Fermi energy at zero temperature: 5.32 meV
kT at 300 K: 25.85 meV
Mean kinetic energy at 300 K: 27.21 meV per hole
In-plane field one thickness inside the rim: 1.477 MV/cm
Rough in-plane breakdown field (input): 1.0 MV/cm
Edge field over breakdown field: 1.48
```
